# On-axis flux from an ideal effusion orifice onto a substrate: a program that tests the result

```python
"""
Result under test: an ideal effusion orifice of area A sends the on-axis flux
    J0 = p A / (pi L^2 sqrt(2 pi m k T))
to a small substrate at distance L whose normal lies along the orifice axis.
p, T: pressure and temperature of the gas in the cell; m: atomic mass;
k: Boltzmann constant. J0 is the limit of an orifice small compared with L.
For a disc of radius R the flux at any L is Gamma R^2/(R^2 + L^2), where
Gamma = p/sqrt(2 pi m k T) is the rate of wall impacts per unit area.
Example: a gallium cell for GaAs growth, with rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.special import ndtr

k = const.k
pi = np.pi

# ---------- inputs (SI) ----------
T = 1200.0                       # cell temperature
p = 1e-3 * const.torr            # actual pressure in the cell
m = 69.723 * const.atomic_mass   # gallium atom
R = 4e-3                         # orifice radius
L = 0.100                        # orifice to substrate
melt_radius = 15e-3
lid = 1e-3                       # lid thickness
wafer_radius = 25e-3
d_ga = 0.4e-9                    # rough collision diameter, Ga with Ga
d_mixed = 0.5e-9                 # rough collision distance, Ga with As4
p_as = 1e-5 * const.torr         # rough arsenic pressure in the chamber
T_as = 300.0
h_vap = 2.8 * const.e            # rough evaporation enthalpy per Ga atom
T_sub = 850.0                    # substrate temperature
a_lat = 0.565e-9                 # rough GaAs lattice constant


def impact_rate(pressure, temperature):
    return pressure / np.sqrt(2 * pi * m * k * temperature)


def far_flux(pressure, temperature, area, distance):
    return (pressure * area
            / (pi * distance**2 * np.sqrt(2 * pi * m * k * temperature)))


A = pi * R**2
n = p / (k * T)
s = np.sqrt(k * T / m)           # thermal width of one velocity component
gamma = impact_rate(p, T)
J0 = far_flux(p, T, A, L)
J_disc = gamma * R**2 / (R**2 + L**2)

# ---------- impact rate from the Maxwell speed distribution ----------
mean_speed = s * quad(
    lambda v: v**3 * np.sqrt(2 / pi) * np.exp(-v * v / 2), 0, 14)[0]
direction_mean = quad(lambda q: np.cos(q) * np.sin(q) / 2, 0, pi / 2)[0]
assert abs(n * mean_speed * direction_mean / gamma - 1) < 1e-8


# ---------- flux at the substrate from its velocity distribution ----------
# Only velocities that trace back through the orifice are populated.
def disc_flux_from_velocities(ratio):
    value = dblquad(
        lambda u, v: v * u * np.exp(-(u * u + v * v) / 2) / np.sqrt(2 * pi),
        0, 12, 0, lambda v: v * ratio, epsabs=1e-13, epsrel=1e-9)[0]
    return n * s * value


J_velocity = disc_flux_from_velocities(R / L)
assert abs(J_velocity / J_disc - 1) < 1e-6
assert abs(J_velocity / J0 - 1) < 2 * (R / L)**2
for ratio in (0.3, 1.0):
    predicted = gamma * ratio**2 / (1 + ratio**2)
    assert abs(disc_flux_from_velocities(ratio) / predicted - 1) < 1e-6


# Square orifice of half-side b, substrate point displaced by x (units of L).
def square_flux_from_velocities(b, x):
    def integrand(v):
        along_x = ndtr((b - x) * v) - ndtr((-b - x) * v)
        along_y = ndtr(b * v) - ndtr(-b * v)
        return v * np.exp(-v * v / 2) / np.sqrt(2 * pi) * along_x * along_y
    return n * s * quad(integrand, 0, 12, epsabs=1e-15, epsrel=1e-10)[0]


b = 0.1
square_ratio = (square_flux_from_velocities(b, 0.0)
                / far_flux(p, T, 4 * b * b, 1.0))
assert (1 + 2 * b * b)**-2 < square_ratio < 1
b = 0.005
for x in (0.0, 0.25, 1.0):
    predicted = far_flux(p, T, 4 * b * b, 1.0) / (1 + x * x)**2
    # tolerance covers the finite orifice, of order b^2
    assert abs(square_flux_from_velocities(b, x) / predicted - 1) < 2e-4

# All atoms that leave the orifice land on an unbounded parallel plane.
landed_total = quad(
    lambda x: 2 * pi * x * far_flux(p, T, A, 1.0) / (1 + x * x)**2,
    0, np.inf)[0]
assert abs(landed_total / (gamma * A) - 1) < 1e-7

# ---------- ballistic simulation started from gas inside the cell ----------
# Units: orifice radius 1, thermal width 1. The box holds every atom that can
# reach the orifice during the time window (speeds up to six widths).
rng = np.random.default_rng(7)
window, depth, half, far, patch = 0.2, 1.2, 2.2, 10.0, 2.0
crossed = landed = 0
batches, batch = 8, 10**6
for _ in range(batches):
    z = -depth * rng.random(batch)
    vz = rng.standard_normal(batch)
    hits = z + vz * window > 0
    z, vz = z[hits], vz[hits]
    xy = half * (2 * rng.random((2, z.size)) - 1)
    vxy = rng.standard_normal((2, z.size))
    at_lid = xy + vxy * (-z / vz)
    through = (at_lid**2).sum(axis=0) < 1
    at_substrate = at_lid + vxy / vz * far
    on_patch = (at_substrate**2).sum(axis=0) < patch**2
    crossed += int(through.sum())
    landed += int((through & on_patch).sum())
density = batches * batch / (4 * half**2 * depth)
crossed_theory = density * window * pi / np.sqrt(2 * pi)
# flux law integrated over the patch
landed_theory = crossed_theory * patch**2 / (far**2 + patch**2)
# tolerances: four to five standard deviations of the counts
assert abs(crossed / crossed_theory - 1) < 0.015
assert abs(landed / landed_theory - 1) < 0.08


# ---------- pressure drop caused by effusion, well-mixed gas ----------
def pressure_ratio(alpha):
    return 1 / (1 + A / (alpha * pi * melt_radius**2))


melt_area = pi * melt_radius**2
wall_area = 2 * pi * melt_radius * 0.06 + melt_area - A
surface = melt_area + wall_area + A
for alpha in (1.0, 0.3):
    # follow evaporated atoms from hit to hit until they escape or condense
    alive, escaped = 1.0, 0.0
    for _ in range(5000):
        escaped += alive * A / surface
        alive *= (wall_area + (1 - alpha) * melt_area) / surface
    outflow = alpha * melt_area * escaped      # per saturated impact rate
    assert abs(outflow / (A * pressure_ratio(alpha)) - 1) < 1e-9
depletion = 1 - pressure_ratio(1.0)


# ---------- lid of finite thickness ----------
def open_disc(distance):
    return R**2 / (R**2 + distance**2)


# Wall impact rate w along the bore (radius 1) with diffuse re-emission.
def from_end(z):
    return (z * z + 2) / (2 * np.sqrt(z * z + 4)) - z / 2


def wall_to_wall(z):
    return 0.5 * (1 - z * (z * z + 6) / (z * z + 4)**1.5)


for thickness in (lid, 5 * lid):
    cells = 300
    edges = np.linspace(0, thickness / R, cells + 1)
    mid = (edges[1:] + edges[:-1]) / 2
    step = edges[1] - edges[0]
    kernel = wall_to_wall(abs(mid[:, None] - mid[None, :])) * step
    closure = from_end(mid) + from_end(edges[-1] - mid) + kernel.sum(axis=1)
    assert np.max(abs(closure - 1)) < 1e-4
    w = np.linalg.solve(np.eye(cells) - kernel, from_end(mid))
    seen = np.diff(open_disc(L + thickness - edges * R))
    thick_flux = open_disc(L + thickness) + np.sum(w * seen)
    assert open_disc(L + thickness) < thick_flux < open_disc(L)
lid_loss_limit = 1 - open_disc(L + lid) / open_disc(L)

# ---------- collisions ----------
v1 = rng.standard_normal((400000, 3))
v2 = rng.standard_normal((400000, 3))
speed_ratio = (np.linalg.norm(v1 - v2, axis=1).mean()
               / np.linalg.norm(v1, axis=1).mean())
assert abs(speed_ratio / np.sqrt(2) - 1) < 0.005
free_path = 1 / (np.sqrt(2) * pi * d_ga**2 * n)
as_path = 1 / (pi * d_mixed**2 * p_as / (k * T_as))
as_loss = 1 - np.exp(-L / as_path)


# ---------- temperature sensitivity ----------
def vapour_pressure(temperature):
    return p * np.exp(-h_vap / k * (1 / temperature - 1 / T))


slope = (h_vap / (k * T) - 0.5) / T
dT = 0.01
slope_numeric = (np.log(far_flux(vapour_pressure(T + dT), T + dT, A, L))
                 - np.log(far_flux(vapour_pressure(T - dT), T - dT, A, L))
                 ) / (2 * dT)
assert abs(slope_numeric / slope - 1) < 1e-6

# Rough scale for gallium loss: evaporation from pure liquid gallium, with the
# cell pressure p taken as the saturated one. It depends strongly on h_vap and
# T_sub and is not a strict upper limit during growth.
p_sub = vapour_pressure(T_sub)
loss_ceiling = impact_rate(p_sub, T_sub) / J0

# ---------- growth rate of GaAs(001) ----------
# Count gallium sites of the fcc sublattice in a block of 6 x 6 x 6 cells.
side = 6
i, j, l = np.indices((2 * side,) * 3)
sites = (i + j + l) % 2 == 0
atom_volume = (side * a_lat)**3 / sites.sum()
assert abs(atom_volume / (a_lat**3 / 4) - 1) < 1e-12
layer_density = sites[:, :, 0].sum() / (side * a_lat)**2
assert abs(layer_density * a_lat**2 / 2 - 1) < 1e-12
growth = J0 * a_lat**3 / 4
layers_per_s = J0 / layer_density
edge_ratio = (1 + (wafer_radius / L)**2)**-2

# ---------- output ----------
print("INPUTS (rough typical values for a gallium cell)")
print(f"cell temperature T = {T:.0f} K")
print(f"cell pressure p = {p/const.torr:.1e} Torr = {p:.4f} Pa")
print(f"gallium atomic mass m = {m:.4e} kg")
print(f"orifice radius R = {R*1e3:.1f} mm")
print(f"orifice area A = {A*1e6:.2f} mm^2")
print(f"distance L = {L*1e3:.0f} mm")
print(f"GaAs lattice constant = {a_lat*1e9:.3f} nm")
print("FLUX")
print(f"thermal energy kT = {k*T:.4e} J")
print(f"sqrt(2 pi m k T) = {np.sqrt(2*pi*m*k*T):.4e} kg m/s")
print(f"gas density n = {n:.3e} m^-3")
print(f"mean speed = {mean_speed:.1f} m/s")
print(f"impact rate Gamma = {gamma:.4e} m^-2 s^-1")
print(f"total effusion rate Gamma*A = {gamma*A:.3e} s^-1")
print(f"geometric factor A/(pi L^2) = {A/(pi*L**2):.3e}")
print(f"on-axis flux J0 = {J0:.4e} m^-2 s^-1 = {J0*1e-4:.4e} cm^-2 s^-1")
print(f"finite-disc flux = {J_disc:.4e} m^-2 s^-1")
print(f"flux by velocity quadrature = {J_velocity:.4e} m^-2 s^-1")
print("GROWTH (all gallium sticks, arsenic in excess)")
print(f"Ga sites per layer = {layer_density:.3e} m^-2")
print(f"layers per second = {layers_per_s:.3f} s^-1")
print(f"growth rate = {growth*1e9:.4f} nm/s = {growth*3.6e9:.3f} um/h")
print("SIMULATION FROM GAS IN THE CELL")
print(f"atoms through orifice: {crossed}, theory {crossed_theory:.0f}")
print(f"atoms on patch: {landed}, theory {landed_theory:.0f}")
print("EFFECTS LEFT OUT OF J0")
print(f"finite orifice: J0 too high by {100*(J0/J_disc-1):.2f} %")
print(f"lid thickness = {lid*1e3:.1f} mm")
print(f"lid: on-axis loss below {100*lid_loss_limit:.2f} %")
print(f"melt radius = {melt_radius*1e3:.0f} mm")
print(f"pressure below saturation (well-mixed gas, alpha = 1): {100*depletion:.1f} %")
print(f"Ga collision diameter (rough) = {d_ga*1e9:.1f} nm")
print(f"mean free path in cell = {free_path*1e3:.0f} mm")
print(f"mean free path / orifice diameter = {free_path/(2*R):.1f}")
print(f"R / mean free path = {100*R/free_path:.1f} %")
print(f"arsenic (rough): {p_as/const.torr:.0e} Torr at {T_as:.0f} K")
print(f"Ga-As4 collision distance (rough) = {d_mixed*1e9:.1f} nm")
print(f"Ga path length in arsenic = {as_path:.2f} m")
print(f"beam scattered by arsenic = {100*as_loss:.1f} %")
print(f"evaporation enthalpy (rough) = {h_vap/const.e:.1f} eV")
print(f"flux change per kelvin of cell = {100*slope:.2f} %/K")
print(f"wafer radius = {wafer_radius*1e3:.0f} mm")
print(f"edge flux / centre flux (ideal cell) = {edge_ratio:.3f}")
print(f"substrate temperature = {T_sub:.0f} K")
print(f"liquid-Ga pressure there = {p_sub/const.torr:.1e} Torr")
print(f"liquid-Ga evaporation / J0 (rough) = {100*loss_ceiling:.1f} %")
print("no test failed")
```

Output:

```
INPUTS (rough typical values for a gallium cell)
cell temperature T = 1200 K
cell pressure p = 1.0e-03 Torr = 0.1333 Pa
gallium atomic mass m = 1.1578e-25 kg
orifice radius R = 4.0 mm
orifice area A = 50.27 mm^2
distance L = 100 mm
GaAs lattice constant = 0.565 nm
FLUX
thermal energy kT = 1.6568e-20 J
sqrt(2 pi m k T) = 1.0978e-22 kg m/s
gas density n = 8.047e+18 m^-3
mean speed = 603.7 m/s
impact rate Gamma = 1.2144e+21 m^-2 s^-1
total effusion rate Gamma*A = 6.104e+16 s^-1
geometric factor A/(pi L^2) = 1.600e-03
on-axis flux J0 = 1.9431e+18 m^-2 s^-1 = 1.9431e+14 cm^-2 s^-1
finite-disc flux = 1.9400e+18 m^-2 s^-1
flux by velocity quadrature = 1.9400e+18 m^-2 s^-1
GROWTH (all gallium sticks, arsenic in excess)
Ga sites per layer = 6.265e+18 m^-2
layers per second = 0.310 s^-1
growth rate = 0.0876 nm/s = 0.315 um/h
SIMULATION FROM GAS IN THE CELL
atoms through orifice: 85964, theory 86316
atoms on patch: 3206, theory 3320
EFFECTS LEFT OUT OF J0
finite orifice: J0 too high by 0.16 %
lid thickness = 1.0 mm
lid: on-axis loss below 1.97 %
melt radius = 15 mm
pressure below saturation (well-mixed gas, alpha = 1): 6.6 %
Ga collision diameter (rough) = 0.4 nm
mean free path in cell = 175 mm
mean free path / orifice diameter = 21.9
R / mean free path = 2.3 %
arsenic (rough): 1e-05 Torr at 300 K
Ga-As4 collision distance (rough) = 0.5 nm
Ga path length in arsenic = 3.96 m
beam scattered by arsenic = 2.5 %
evaporation enthalpy (rough) = 2.8 eV
flux change per kelvin of cell = 2.21 %/K
wafer radius = 25 mm
edge flux / centre flux (ideal cell) = 0.886
substrate temperature = 850 K
liquid-Ga pressure there = 1.4e-08 Torr
liquid-Ga evaporation / J0 (rough) = 1.1 %
no test failed
```
